# Suppression of Tunnelling in a Periodically Driven Double Well: test program

```python
"""
Result under test: a symmetric double well reduced to its lowest two levels,
with splitting Delta and driven by force*x*cos(omega t), tunnels with the
signed splitting
    Delta_eff = Delta*J0(K) + O(Delta^3/omega^2),  K = 2*force*a/omega,
where a = <1|x|2>.  Tunnelling stops close to the first zero of J0.
In the full well the higher levels add a further correction to the splitting,
which can exceed the Delta^3/omega^2 term and also shifts the crossing.
Units: energies and omega in eV (hbar = 1, time in 1/eV), lengths in
angstrom, force = (electron charge)*(field amplitude) in eV/angstrom.
y = pi*Delta/(2*omega) is the small parameter of the rigorous bounds.
The splitting is measured by direct time propagation, without Bessel functions.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import j0, jn_zeros


def evolve(energies, x_matrix, force, omega, periods, steps):
    """Cumulative propagators from t=0, by symmetric operator splitting."""
    x_values, x_vectors = np.linalg.eigh(x_matrix)
    x_vectors = x_vectors.astype(complex)
    x_adjoint = x_vectors.conj().T.copy()
    dt = periods * 2 * np.pi / omega / steps
    half_phase = np.exp(-0.5j * energies * dt)[:, None]
    u = np.eye(len(energies), dtype=complex)
    history = [u]
    for n in range(steps):
        kick = force * np.cos(omega * (n + 0.5) * dt) * dt
        phase = np.exp(-1j * kick * x_values)[:, None]
        u = half_phase * (x_vectors @ (phase * (x_adjoint @ (half_phase * u))))
        history.append(u)
    return np.array(history)


def signed_splitting(energies, x_matrix, force, omega, steps=1000):
    """Splitting from the eigenvalues of parity times half-period propagator."""
    u_half = evolve(energies, x_matrix, force, omega, 0.5, steps)[-1]
    parity = (-1.0) ** np.arange(len(energies))
    values, vectors = np.linalg.eig(parity[:, None] * u_half)
    even = values[np.argmax(abs(vectors[0]))]
    odd = values[np.argmax(abs(vectors[1]))]
    return np.angle(-even / odd) * omega / np.pi


def two_level(delta, a):
    return np.array([-delta / 2, delta / 2]), np.array([[0, a], [a, 0.0]])


# ---- the double well on a grid (sinc basis) ----
barrier, x_min, omega = 4.0, 5.0, 0.2
ev, angstrom = const.e, const.angstrom
kinetic = const.hbar**2 / (2 * const.m_e) / ev / angstrom**2
grid = np.linspace(-11, 11, 160)
dx = grid[1] - grid[0]
index = np.arange(len(grid))
distance = index[:, None] - index[None, :]
safe = np.where(distance == 0, 1, distance)
t_matrix = np.where(distance == 0, np.pi**2 / 3, 2.0 / safe**2)
t_matrix = kinetic / dx**2 * t_matrix * (-1.0) ** abs(distance)
potential = barrier * ((grid / x_min) ** 2 - 1) ** 2
levels, states = np.linalg.eigh(t_matrix + np.diag(potential))
n_states = 20
levels, states = levels[:n_states], states[:, :n_states]
if states[:, 0] @ (grid * states[:, 1]) < 0:
    states[:, 1] *= -1
x_full = states.T @ (grid[:, None] * states)
side = states.T @ (np.sign(grid)[:, None] * states)
delta = levels[1] - levels[0]
gap = levels[2] - levels[1]
a = x_full[0, 1]
y = np.pi * delta / (2 * omega)
assert delta < 0.25 * omega and gap > 5 * omega
assert abs(x_full[0, 0]) < 1e-8 and abs(x_full[1, 1]) < 1e-8

# ---- Bessel function from its defining average ----
def phase_average(k):
    return quad(lambda th: np.cos(k * np.sin(th)), 0, np.pi)[0] / np.pi

for k in (0.5, 2.0, 4.0):
    assert abs(phase_average(k) - j0(k)) < 1e-10
k_zero = brentq(phase_average, 2, 3)
assert abs(k_zero - jn_zeros(0, 1)[0]) < 1e-8
force_zero = k_zero * omega / (2 * a)

print(f"barrier height = {barrier:.1f} eV, minima at +-{x_min:.1f} angstrom")
print(f"drive quantum omega = {omega:.2f} eV")
print(f"lowest levels = {levels[0]:.4f}, {levels[1]:.4f}, {levels[2]:.4f} eV")
print(f"doublet splitting Delta = {delta:.6f} eV")
print(f"gap from level 2 to level 3 = {gap:.4f} eV")
print(f"position element a = {a:.4f} angstrom")
print(f"Delta/omega = {delta/omega:.4f}, y = {y:.4f} (no unit)")
print(f"undriven left-right transfer = {omega/(2*delta):.3f} drive periods")
print(f"first zero of J0 = {k_zero:.6f} (no unit)")
print(f"force amplitude at this zero = {force_zero:.5f} eV/angstrom")
au_force = const.physical_constants["atomic unit of force"][0]
force_au = force_zero * ev / angstrom / au_force
print(f"the same force = {force_au:.6f} atomic units")
print(f"drive energy force*a there = {force_zero*a:.4f} eV")

# ---- splitting against K: two levels, full well, Bessel law ----
e2, x2 = two_level(delta, a)
bound = np.sinh(y) - y
print(f"bound on the remainder, sinh(y)-y = {bound:.3e} (no unit)")
print("K | Delta*J0 | two-level | twenty-level splitting, all in meV")
for k in (0.0, 0.5, 1.0, 1.5, 2.0, k_zero, 3.0, 3.8):
    force = k * omega / (2 * a)
    s2 = signed_splitting(e2, x2, force, omega)
    s_full = signed_splitting(levels, x_full, force, omega)
    law = delta * j0(k)
    remainder = np.sin(np.pi * s2 / (2 * omega)) - y * j0(k)
    assert abs(remainder) <= bound + 1e-9
    assert abs(s_full - law) < 0.05 * delta
    print(f"{k:.3f} | {1e3*law:8.4f} | {1e3*s2:8.4f} | {1e3*s_full:8.4f}")

# basis convergence of the full-well splitting
few = 14
s_few = signed_splitting(levels[:few], x_full[:few, :few], force_zero / 2, omega)
s_all = signed_splitting(levels, x_full, force_zero / 2, omega)
assert abs(s_few - s_all) < 1e-6

# ---- cubic residual splitting at the Bessel zero ----
ratios = (0.025, 0.05, 0.1)
residuals = []
for r in ratios:
    e_r, x_r = two_level(r, 1.0)
    residuals.append(signed_splitting(e_r, x_r, k_zero / 2, 1.0, 4000))
slope = np.log(residuals[1] / residuals[0]) / np.log(2)
assert abs(slope - 3) < 0.05
print("residual splitting at the J0 zero, in units of Delta^3/omega^2:")
for r, s in zip(ratios, residuals):
    print(f"  Delta/omega = {r:.3f}: {s/r**3:.5f} (no unit)")
print(f"measured power of Delta in the residual = {slope:.4f}")

# ---- exact crossings ----
k_two = brentq(lambda k: signed_splitting(e2, x2, k * omega / (2 * a), omega),
               2.2, 2.6)
k_full = brentq(lambda k: signed_splitting(levels, x_full,
                                           k * omega / (2 * a), omega),
                2.2, 2.6, xtol=1e-8)
assert abs(j0(k_two)) <= bound / y
assert abs(k_full / k_zero - 1) < 0.03
print(f"exact two-level crossing K = {k_two:.6f} (no unit)")
print(f"|J0| there = {abs(j0(k_two)):.3e}, its bound = {bound/y:.3e}")
print(f"twenty-level crossing K = {k_full:.6f} (no unit)")
force_full = k_full * omega / (2 * a)
print(f"twenty-level critical force = {force_full:.5f} eV/angstrom")

# ---- return after one period and motion inside it ----
one_period = evolve(e2, x2, k_two * omega / (2 * a), omega, 1.0, 2000)
return_error = np.max(abs(one_period[-1] - np.eye(2)))
assert return_error < 1e-8
left2 = np.array([1, -1]) / np.sqrt(2)
right2 = np.array([1, 1]) / np.sqrt(2)
p_right2 = np.max(abs((one_period @ left2) @ right2) ** 2)
assert p_right2 <= np.sin(y) ** 2
print(f"two-level crossing: largest P_R in a period = {p_right2:.5f}")
print(f"bound sin^2(y) = {np.sin(y)**2:.5f} (no unit)")

# ---- electron started on the left, full well, forty periods ----
def follow(force, periods=40):
    history = evolve(levels, x_full, force, omega, 1.0, 2000)
    psi = np.zeros(n_states, dtype=complex)
    psi[0], psi[1] = 1 / np.sqrt(2), -1 / np.sqrt(2)
    max_right = max_leak = 0.0
    for _ in range(periods):
        path = history[::20] @ psi
        mean_side = np.sum(path.conj() * (path @ side), axis=1).real
        max_right = max(max_right, np.max((1 + mean_side) / 2))
        leak = np.sum(abs(path[:, 2:]) ** 2, axis=1)
        max_leak = max(max_leak, np.max(leak))
        psi = history[-1] @ psi
    return max_right, max_leak

print("twenty levels, start on the left, largest values in 40 periods:")
runs = {}
for name, force in (("no drive", 0.0), ("half critical force", force_full / 2),
                    ("critical force", force_full)):
    runs[name] = follow(force)
    print(f"  {name}: probability at x>0 = {runs[name][0]:.4f}, "
          f"outside doublet = {runs[name][1]:.5f}")
assert runs["no drive"][0] > 0.9
assert runs["half critical force"][0] > 0.9
assert runs["critical force"][0] < 0.1
assert runs["critical force"][1] < 0.02

print("ALL CHECKS PASSED")
```

It prints:

```
barrier height = 4.0 eV, minima at +-5.0 angstrom
drive quantum omega = 0.20 eV
lowest levels = 1.4635, 1.4839, 3.7105 eV
doublet splitting Delta = 0.020356 eV
gap from level 2 to level 3 = 2.2266 eV
position element a = 4.5542 angstrom
Delta/omega = 0.1018, y = 0.1599 (no unit)
undriven left-right transfer = 4.913 drive periods
first zero of J0 = 2.404826 (no unit)
force amplitude at this zero = 0.05280 eV/angstrom
the same force = 0.001027 atomic units
drive energy force*a there = 0.2405 eV
bound on the remainder, sinh(y)-y = 6.820e-04 (no unit)
K | Delta*J0 | two-level | twenty-level splitting, all in meV
0.000 |  20.3561 |  20.3561 |  20.3561
0.500 |  19.1036 |  19.0915 |  19.0726
1.000 |  15.5765 |  15.5402 |  15.4721
1.500 |  10.4188 |  10.3687 |  10.2404
2.000 |   4.5576 |   4.5130 |   4.3382
2.405 |  -0.0000 |  -0.0318 |  -0.2189
3.000 |  -5.2937 |  -5.3080 |  -5.4568
3.800 |  -8.1945 |  -8.1940 |  -8.1949
residual splitting at the J0 zero, in units of Delta^3/omega^2:
  Delta/omega = 0.025: -0.15103 (no unit)
  Delta/omega = 0.050: -0.15094 (no unit)
  Delta/omega = 0.100: -0.15073 (no unit)
measured power of Delta in the residual = 2.9991
exact two-level crossing K = 2.401809 (no unit)
|J0| there = 1.567e-03, its bound = 4.266e-03
twenty-level crossing K = 2.384123 (no unit)
twenty-level critical force = 0.05235 eV/angstrom
two-level crossing: largest P_R in a period = 0.01430
bound sin^2(y) = 0.02534 (no unit)
twenty levels, start on the left, largest values in 40 periods:
  no drive: probability at x>0 = 0.9989, outside doublet = 0.00000
  half critical force: probability at x>0 = 0.9992, outside doublet = 0.00067
  critical force: probability at x>0 = 0.0176, outside doublet = 0.00252
ALL CHECKS PASSED
```
